**Laser ripple periods from wavevector matching**

For p-polarized light of wavelength λ at incidence angle θ, interference with a surface wave near light speed gives absorption periods λ/(1 − sin θ) and λ/(1 + sin θ). Here ε is the absorber's permittivity, η the surface wavenumber divided by 2π/λ, and D the thermal diffusivity. The program asserts that a numerical root of the field-matching condition agrees with √(ε/(1+ε)). It solves Maxwell's equations on a corrugated surface and asserts that the absorption contrast peaks within 3 % of the vacuum wavenumber, that s-polarized contrast is less than half the p-polarized value at the same ripples, and that the angular law for the p-polarized contrast holds for a good mirror at 30° incidence. It also asserts that fringes beside a line scratch approach the ideal periods as the mirror improves, and that a finite-difference heat calculation reproduces the thermal smoothing factor. For 532 nm light at 30°, the ideal periods are 1064 and 354.7 nm, while the absorption peaks lie at 1041 and 352.1 nm. If all heat enters as a flux at a flat surface, lateral heat flow in a 10 ns pulse brings the temperature contrasts of the two ripples close together, at about 2.7 % and 3.2 % for a 1 nm ripple amplitude. The finite absorption depth and the corrugated boundary, which the program leaves out of the heat calculation, lower these to about 2.5 % and 2.7 %.

## Numerical check

```python
# RESULT UNDER TEST: p-polarized light at incidence angle theta, interfering
# with a surface wave of wavenumber near k0 = 2 pi/wavelength, modulates the
# absorbed power with periods wavelength/(1 - sin theta) (forward wave) and
# wavelength/(1 + sin theta) (backward wave).
# Symbols: eps = complex permittivity of the absorber, eta = surface-wave
# wavenumber/k0, G = ripple wavevector, h = ripple amplitude, phi = direction
# of the surface wave from the plane of incidence, D = thermal diffusivity.
# Optical calculations use k0 = 1; time factor exp(-i omega t).
import numpy as np
from scipy.optimize import newton
from scipy.special import erf
from scipy.linalg import solve_banded


def plane_wave(k_inplane, side, eps, pol):
    """Wavevector, E and H; side=+1 goes up (or decays up), -1 down."""
    kx, ky = k_inplane
    k = np.hypot(kx, ky)
    s = np.array([-ky / k, kx / k, 0]) if k > 1e-12 else np.array([0., 1., 0.])
    K = np.array([kx, ky, side * np.sqrt(eps - k**2 + 0j)])
    if pol == "p":
        return K, -np.cross(K, s) / eps, s.astype(complex)
    return K, s.astype(complex), np.cross(K, s)


def absorbed_pattern(sin_in, G, eps, h, pol="p"):
    """Match tangential E and H on z = h cos(G.r), orders -1, 0, 1.
    Returns mean absorbed flux and relative contrast divided by h."""
    n_u = 16
    u = 2 * np.pi * np.arange(n_u) / n_u
    z, slope = h * np.cos(u), -h * np.sin(u)
    one, zero = np.ones(n_u), np.zeros(n_u)
    t1 = np.stack([one, zero, slope * G[0]], axis=1)
    t2 = np.stack([zero, one, slope * G[1]], axis=1)
    orders = np.array([-1, 0, 1])
    projector = np.exp(-1j * np.outer(u, orders)) / n_u
    k_in = np.array([sin_in, 0.0])

    def samples(order, side, medium, polarization):
        K, E, H = plane_wave(k_in + order * G, side, medium, polarization)
        phase = np.exp(1j * (order * u + K[2] * z))
        return np.outer(phase, E), np.outer(phase, H)

    def project(E, H):
        rows = np.array([(E * t1).sum(1), (E * t2).sum(1),
                         (H * t1).sum(1), (H * t2).sum(1)])
        return (rows @ projector).ravel()

    columns, below = [], []
    for order in orders:
        for polarization in "ps":
            columns.append(project(*samples(order, 1, 1.0, polarization)))
    for order in orders:
        for polarization in "ps":
            fields = samples(order, -1, eps, polarization)
            below.append(fields)
            columns.append(-project(*fields))
    incident = project(*samples(0, -1, 1.0, pol))
    amplitudes = np.linalg.solve(np.array(columns).T, -incident)[6:]
    E = sum(a * f[0] for a, f in zip(amplitudes, below))
    H = sum(a * f[1] for a, f in zip(amplitudes, below))
    normal = np.stack([-slope * G[0], -slope * G[1], one], axis=1)
    flux = -0.5 * np.real((np.cross(E, H.conj()) * normal).sum(1))
    first = np.mean(flux * np.exp(-1j * u))
    return flux.mean(), 2 * abs(first) / flux.mean() / h


def resonance(sin_in, direction, eps):
    """Wavenumber of strongest absorption modulation within 10 % of k0,
    and contrast."""
    ks = np.linspace(0.9, 1.1, 201)
    c = [absorbed_pattern(sin_in, np.array([direction * k - sin_in, 0.]),
                          eps, 1e-3)[1] for k in ks]
    best = int(np.argmax(c))
    return ks[best], c[best]


def scratch_periods(sin_in, eps):
    """Fringe periods/wavelength on both sides of a line scratch that acts
    as a tangential electric line source; surface H from its Fourier integral."""
    n_k, dk = 2**19, 2e-4
    k = np.fft.fftfreq(n_k) * n_k * dk
    spectrum = 1 / (np.sqrt(1 - k**2 + 0j) + np.sqrt(eps - k**2) / eps)
    H = np.fft.ifft(spectrum) * n_k * dk / (2 * np.pi)
    x = np.fft.fftfreq(n_k) * 2 * np.pi / dk
    cross_term = np.real(H * np.exp(-1j * sin_in * x))
    periods = []
    for side in (1, -1):
        pick = (side * x > 4 * np.pi) & (side * x < 24 * np.pi)
        order = np.argsort(x[pick])
        xs, f = x[pick][order], cross_term[pick][order]
        j = np.where(f[:-1] * f[1:] < 0)[0]
        zeros = xs[j] - f[j] * (xs[j + 1] - xs[j]) / (f[j + 1] - f[j])
        spacing = np.polyfit(np.arange(len(zeros)), zeros, 1)[0]
        periods.append(2 * spacing / (2 * np.pi))
    return periods


def heated_surface(g):
    """Finite-difference surface temperature, unit flux, unit D*t."""
    n_z, dz, n_t = 400, 0.02, 2000
    dt = 1 / n_t
    band = np.zeros((3, n_z))
    band[0, 1:] = -1 / dz**2
    band[0, 1] = -2 / dz**2
    band[1] = 1 / dt + g**2 + 2 / dz**2
    band[2, :-1] = -1 / dz**2
    T = np.zeros(n_z)
    for _ in range(n_t):
        rhs = T / dt
        rhs[0] += 2 / dz
        T = solve_banded((1, 1), band, rhs)
    return T[0]


# Round model inputs, in the rough regime of green-laser melt annealing
wavelength = 532.0      # nm
theta_deg = 30.0
n_index, k_index = 3.0, 5.0
pulse_ns = 10.0
D_cm2_s = 0.1
ripple_nm = 1.0
spread_deg = 1.0
s_in = np.sin(np.radians(theta_deg))
cos_in = np.cos(np.radians(theta_deg))
eps = (n_index + 1j * k_index)**2
ideal = np.array([wavelength / (1 - s_in), wavelength / (1 + s_in)])

# Surface-wave wavenumber: root of field matching against closed formula
eta = np.sqrt(eps / (1 + eps))
root = newton(lambda k: 1j * np.sqrt(k**2 - 1) + 1j * np.sqrt(k**2 - eps) / eps,
              1.02 + 0.02j, x1=1.01 + 0.015j, tol=1e-10)
assert abs(root - eta) < 1e-7
corrected = wavelength / (eta.real - np.array([1, -1]) * s_in)

# Corrugated-surface solver reproduces flat-surface absorption
mean_flux, _ = absorbed_pattern(s_in, np.array([0.7, 0.]), eps, 1e-5)
impedance = np.sqrt(eps - s_in**2) / eps
reflection = (cos_in - impedance) / (cos_in + impedance)
absorptance = mean_flux / (0.5 * cos_in)
assert abs(absorptance - (1 - abs(reflection)**2)) < 1e-5

# The resonant peak of absorption modulation sits near |k_s| = k0. Offset scale is
# 1/(2|eps|) = 0.015 here, so 0.03 is allowed.
for angle in (10.0, theta_deg):
    for direction in (1, -1):
        k_peak, _ = resonance(np.sin(np.radians(angle)), direction, eps)
        assert abs(k_peak - 1) < 0.03
peaks = [resonance(s_in, d, eps) for d in (1, -1)]
G_peak = np.array([peaks[0][0] - s_in, peaks[1][0] + s_in])
peak_period = wavelength / G_peak
contrast = np.array([p[1] for p in peaks]) * 2 * np.pi * ripple_nm / wavelength

# s-polarized light lacks the resonance in the plane of incidence
s_contrast = np.array([absorbed_pattern(s_in, np.array([g, 0.]), eps, 1e-3, "s")[1]
                       for g in (G_peak[0], -G_peak[1])])
s_contrast *= 2 * np.pi * ripple_nm / wavelength
assert np.all(s_contrast < 0.5 * contrast)

# Angular law in the good-mirror limit, |k_s| = k0, at oblique incidence
# (at normal incidence both first orders are resonant and the law fails)
mirror = (30 + 50j)**2
phis = np.radians([0, 30, 90, 120, 150, 180])
found = np.array([absorbed_pattern(s_in, np.array([np.cos(p) - s_in, np.sin(p)]),
                                   mirror, 1e-4)[1] for p in phis])
law = abs(np.cos(phis) * (np.cos(phis) - s_in)) * abs(np.sqrt(mirror))
law_error = np.max(abs(found - law)) / law.max()
assert law_error < 0.05   # nonresonant order is of relative size |Z|

# Real-space fringes beside a scratch; near-field phase drift is about one
# radian in ten wavelengths for this absorber and shrinks for a better mirror
fringe = np.array(scratch_periods(s_in, eps)) * wavelength
fringe_mirror = np.array(scratch_periods(s_in, (15 + 25j)**2)) * wavelength
deviation = abs(fringe / ideal - 1)
deviation_mirror = abs(fringe_mirror / ideal - 1)
assert deviation[0] < 0.06 and deviation[1] < 0.03
assert np.all(deviation_mirror < 0.015)
assert np.all(deviation_mirror < deviation)

# Lateral heat flow: contrast factor for heat entering as a flux at a flat
# surface, tested by finite differences
diffusion_nm = np.sqrt(D_cm2_s * 1e14 * pulse_ns * 1e-9)
g_heat = 2 * np.pi * diffusion_nm / ideal
smoothing = np.sqrt(np.pi) * erf(g_heat) / (2 * g_heat)
uniform_T = heated_surface(0.0)
for g, factor in zip(g_heat, smoothing):
    assert abs(heated_surface(g) / uniform_T / factor - 1) < 0.02

s_shift = np.sin(np.radians(theta_deg + spread_deg))
shifted = np.array([wavelength / (1 - s_shift), wavelength / (1 + s_shift)])
s60 = np.sin(np.radians(60))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("wavelength", wavelength, "nm")
show("incidence angle", theta_deg, "deg")
show("sin(theta)", s_in)
show("refractive index n (rough)", n_index)
show("extinction index kappa (rough)", k_index)
show("Re eps", eps.real)
show("Im eps", eps.imag)
show("surface-wave index Re eta", eta.real, digits=5)
show("surface-wave damping Im eta", eta.imag)
show("surface-wave amplitude decay length",
     wavelength / (2 * np.pi * eta.imag) / 1000, "um", 3)
show("optical absorption depth", wavelength / (4 * np.pi * k_index), "nm", 3)
show("flat-surface absorptance", absorptance, digits=3)
for i, name in enumerate(("long", "short")):
    show(name + " period, ideal", ideal[i], "nm")
    show(name + " period, with Re eta", corrected[i], "nm")
    show(name + " period, absorption peak", peak_period[i], "nm")
    show(name + " period, fringes beside scratch", fringe[i], "nm")
    show(name + " period, scratch on better mirror", fringe_mirror[i], "nm")
    show(name + " absorption contrast, p light", 100 * contrast[i], "%", 3)
    show(name + " absorption contrast, s light", 100 * s_contrast[i], "%", 3)
    show(name + " thermal smoothing factor", smoothing[i], digits=3)
    show(name + " temperature contrast", 100 * contrast[i] * smoothing[i], "%", 3)
    show(name + " period change for added angle", shifted[i] - ideal[i], "nm", 3)
show("ripple amplitude for contrasts", ripple_nm, "nm")
show("added incidence angle", spread_deg, "deg")
show("pulse length", pulse_ns, "ns")
show("thermal diffusivity (rough)", D_cm2_s, "cm2/s")
show("thermal diffusion length", diffusion_nm, "nm", 3)
show("angular-law error / largest contrast", 100 * law_error, "%", 2)
show("long period at 60 deg, ideal", wavelength / (1 - s60), "nm")
show("long period at 60 deg, with Re eta", wavelength / (eta.real - s60), "nm")
print("all good")
```

Printed output:

```
wavelength: 532 nm
incidence angle: 30 deg
sin(theta): 0.5
refractive index n (rough): 3
extinction index kappa (rough): 5
Re eps: -16
Im eps: 30
surface-wave index Re eta: 1.0067
surface-wave damping Im eta: 0.01324
surface-wave amplitude decay length: 6.39 um
optical absorption depth: 8.47 nm
flat-surface absorptance: 0.33
long period, ideal: 1064 nm
long period, with Re eta: 1050 nm
long period, absorption peak: 1041 nm
long period, fringes beside scratch: 1026 nm
long period, scratch on better mirror: 1057 nm
long absorption contrast, p light: 5.63 %
long absorption contrast, s light: 1.14 %
long thermal smoothing factor: 0.471
long temperature contrast: 2.65 %
long period change for added angle: 33 nm
short period, ideal: 354.7 nm
short period, with Re eta: 353.1 nm
short period, absorption peak: 352.1 nm
short period, fringes beside scratch: 350.4 nm
short period, scratch on better mirror: 353.8 nm
short absorption contrast, p light: 20.1 %
short absorption contrast, s light: 1.79 %
short thermal smoothing factor: 0.158
short temperature contrast: 3.19 %
short period change for added angle: -3.52 nm
ripple amplitude for contrasts: 1 nm
added incidence angle: 1 deg
pulse length: 10 ns
thermal diffusivity (rough): 0.1 cm2/s
thermal diffusion length: 316 nm
angular-law error / largest contrast: 0.57 %
long period at 60 deg, ideal: 3971 nm
long period at 60 deg, with Re eta: 3781 nm
all good
```
